Donor radius and Mott density in GaAs: the missing mass

**Problem.** An electron bound to a shallow donor in GaAs has effective mass m = 0.067, in units of the free-electron mass, and moves in a crystal of relative permittivity ε = 12.9. Find the hydrogenic radius a* of the donor. Then find the critical donor density n_c from the Mott criterion

n_c^(1/3) a* = 0.26.

Below n_c, at low temperature, electrons stay bound to their donors and the crystal insulates. Above it, the crystal conducts like a metal. The constant 0.26 is given.

**A tempting solution**

In hydrogen the electron orbits at the Bohr radius, a0 = 0.0529177 nm. In the crystal the attraction is 12.9 times weaker, so the orbit is 12.9 times larger:

a = 12.9 × 0.0529177 nm = 0.683 nm = 6.83×10⁻⁸ cm.

The criterion then gives

n = (0.26 / 6.83×10⁻⁸ cm)³ ≈ 5.5×10¹⁹ cm⁻³.

**Where it fails**

The unit conversion and the cube are right. The fault is in the first sentence about the crystal: the size of an orbit is not set by the attraction alone. It is a balance between the attraction, which draws the electron in, and the kinetic energy of confinement, which resists. Confinement to a length a costs an energy of order 1/(m a²) in Hartree atomic units, and a small mass makes this cost large. The solution weakened the attraction but kept the free-electron mass.

The result also contradicts its own premise. A macroscopic permittivity and a band mass make sense for an orbit that covers very many unit cells. With a rough lattice constant of 0.565 nm and four primitive cells per cubic cell, one primitive cell occupies 0.565³/4 = 0.0451 nm³. A sphere of radius 0.683 nm has a volume of 1.33 nm³ and holds about 30 of them, which is a poor basis for a continuum.

**The donor radius**

Assume one isotropic, parabolic conduction-band valley, a point-charge donor and static screening by the crystal. The zero of energy is the band edge. In Hartree atomic units the wave function ψ, which here is the envelope over many cells, obeys

−(1/2m) ∇²ψ − ψ/(εr) = Eψ.

The ground state has no angular dependence, so ∇²ψ = ψ″ + 2ψ′/r. Try ψ = exp(−r/a), for which ψ′ = −ψ/a and ψ″ = ψ/a². Inserting these and dividing by ψ gives

−1/(2m a²) + 1/(m a r) − 1/(εr) = E.

The right side is constant, so the two terms in 1/r must cancel at every r:

1/(m a) = 1/ε, hence a* = ε/m.

The constant terms then give the energy:

E = −1/(2m a*²) = −m/(2ε²).

This function has no node, as the ground state requires. For m = ε = 1 the formulas return hydrogen, with radius 1 bohr and energy −1/2 hartree. The mass now stands in the denominator of the radius, and this is the factor the first solution lost.

To see which radius a* is, take the probability of finding the electron between r and r + dr. It is proportional to r² exp(−2r/a*), whose derivative is

(2r − 2r²/a*) exp(−2r/a*).

This vanishes at r = a*, so a* is the most probable distance. The mean distance is larger. The normalized probability density is 4r² exp(−2r/a*)/a*³, and therefore

⟨r⟩ = (4/a*³) ∫₀^∞ r³ exp(−2r/a*) dr = (4/a*³) × 3! × (a*/2)⁴ = 1.5 a*.

For GaAs,

a* = 12.9/0.067 = 192.54 bohr,

a* = 192.54 × 0.0529177 nm = 10.19 nm.

The binding energy Ry* = m/(2ε²) is 5.48 meV. A direct numerical solution of the radial equation, on a mesh of 0.05 nm reaching out to 250 nm, gives the same binding energy to within 10⁻³ meV. Its probability peaks at the mesh point 10.20 nm and its mean radius is 15.28 nm, in agreement with 1.5 a*.

A sphere of radius a* holds about 98,000 primitive cells, so the continuum description is now consistent with its result.

**The critical density**

The density is wanted per cubic centimetre, so the length is converted before it is cubed: 10.19 nm = 1.019×10⁻⁶ cm. Then

n_c = (0.26 / 1.019×10⁻⁶ cm)³ = (2.552×10⁵ cm⁻¹)³ = 1.66×10¹⁶ cm⁻³.

**Answer: a* ≈ 10.2 nm and n_c ≈ 1.7×10¹⁶ cm⁻³.**

The first solution had a radius too small by the factor 0.067. Its density was therefore too large by 1/0.067³ ≈ 3300. The cube also punishes a milder slip: the mean radius of 15.28 nm, put in place of a*, would lower the density by 1.5³ = 3.375, to 4.9×10¹⁵ cm⁻³. The constant 0.26 belongs to the radius a* = ε/m and has to be used with it.

**How far apart are the donors?**

On a simple cubic lattice the spacing at n_c would be

n_c^(−1/3) = a*/0.26 = 3.85 a* = 39.2 nm.

Real donors sit nearly at random. For independent random positions, the probability that a donor has no neighbour within r is exp(−4πnr³/3). The mean distance to the nearest neighbour is the integral of this probability over r. With t = 4πnr³/3,

d = ∫₀^∞ exp(−4πnr³/3) dr = (3/(4πn))^(1/3) × (1/3) ∫₀^∞ t^(−2/3) e^(−t) dt.

The last integral is Γ(1/3), and Γ(1/3)/3 = Γ(4/3), so

d = Γ(4/3) (4πn/3)^(−1/3).

At n_c this is 2.13 a* = 21.7 nm, little more than half the cubic spacing. The distances also vary widely: by the exponential above, about 7 percent of the donors have a neighbour within a*, while about 14 percent have none within 3a*. A criterion with a single length does not describe this disorder.

**Why a constant near 0.26 is reasonable**

Approach the transition from the metallic side. Free electrons screen each donor, and if they screen it strongly enough it can no longer bind an electron. Measure lengths in a* and energies in 2Ry*, so that m and ε drop out. A degenerate electron gas with Fermi wave number k_F has

n = k_F³/(3π²), μ = k_F²/2, so n = (2μ)^(3/2)/(3π²).

Differentiation gives dn/dμ = (2μ)^(1/2)/π² = k_F/π².

Let V be the potential energy of an electron near the donor. If V is weak and varies slowly, the local density changes by δn = −(dn/dμ)V. Electrons repel each other, so away from the donor ∇²V = −4πδn. Together,

∇²V = k²V, with k² = 4π dn/dμ = 4k_F/π.

The solution that decays at large r and has the donor's attraction at small r is V = −exp(−kr)/r. Inserting k_F = (3π²n)^(1/3) gives

k² = 4(3n/π)^(1/3).

Suppose binding is lost when k reaches a value x. Solving for n^(1/3), and restoring a*,

n^(1/3) a* = (x²/4)(π/3)^(1/3).

The simplest guess is a screening length equal to the donor radius, x = 1. It gives the constant 0.254 and a density of 1.5×10¹⁶ cm⁻³, close to the adopted criterion.

The guess can be replaced by the true threshold of this potential. Write ψ = u/r. At zero energy,

u″ = −2 exp(−kr) u/r, with u(0) = 0.

Far out the potential is negligible and u is a straight line. If the line slopes down towards zero, u acquires a node and a bound state exists; at the threshold the line is flat. Numerical integration puts the threshold at k a* = 1.19. The constant becomes 0.36 and the density 4.4×10¹⁶ cm⁻³, which is 2.7 times the adopted result.

This second figure is the more careful solution of the screening model, but not necessarily the better prediction. At n_c, k_F a* = (3π²)^(1/3) × 0.26 = 0.80, so 1/k_F is about 1.2 a*, while the screening length is about 1.0 a*. The potential does not vary slowly on the scale of the electrons, as the derivation assumed. Dropping that assumption does not bring the figure back towards 0.26. The Lindhard response of the electron gas screens less at short wavelengths, and with it the constant rises to about 0.40 and the density to about 5.9×10¹⁶ cm⁻³. The model also omits disorder and the correlation between electrons. The spread between the two densities suggests reading the result as an estimate of the order of magnitude. The third digit of 1.66 has no physical weight.

**Material parameters**

Since n_c is proportional to (m/ε)³, a mass larger by 1 percent raises it by 3 percent. The permittivity is somewhat lower in the cold, where the transition is defined. With a rough value of 12.5 and the mass held fixed, n_c rises by 10 percent to 1.8×10¹⁶ cm⁻³.

The band is also not quite parabolic. With T = p²/2m, a two-band estimate is E ≈ T − αT², where α = (1 − m)²/E_g = 0.58 eV⁻¹ for a rough gap E_g of 1.5 eV. To first order the term −αT² shifts the donor level by −α⟨T²⟩. The Schrödinger equation gives Tψ = Ry*(−1 + 2a*/r)ψ, and the probability density above gives ⟨a*/r⟩ = 1 and ⟨a*²/r²⟩ = 2. Hence

⟨T²⟩ = Ry*²(1 − 4 + 8) = 5Ry*².

This term alone would deepen the level by 5αRy*² = 0.087 meV, or 1.6 percent of the binding energy. It is not the whole shift. In a two-band model the donor potential also acts on the small valence-band part of the wave function, which raises the level. In the model that gives the α above, the rise is 4(1 − m)Ry*²/E_g, about 4.3αRy*². The net deepening is then only about 0.7αRy*², or 0.012 meV. Either figure is minor beside the uncertainty of the criterion.

**What temperature does**

Well below n_c most donors are isolated, and heat can ionize them. Let N_d be the donor density and n the density of free electrons, equal to that of ionized donors. Leave out acceptors, the excited states of the donor, and the capture of a second electron by a neutral donor. A neutral donor then has two spin states, so the ratio of neutral to ionized donors is 2 exp[(μ + Ry*)/k_BT]. For a dilute gas n = N_c exp(μ/k_BT), where N_c is the effective density of band states. Multiplying n by the ratio of ionized to neutral donors, n/(N_d − n), eliminates μ:

n²/(N_d − n) = (N_c/2) exp(−Ry*/k_BT).

Take N_d = 10¹⁵ cm⁻³. At 4.2 K, k_BT = 0.362 meV and the formula gives an ionized fraction of 3×10⁻⁴. Only its smallness should be trusted. A neutral donor binds a second electron by about 0.3 meV, as in the negative hydrogen ion, and this lowers n/N_d to about 2×10⁻⁴; acceptors at 1 percent of N_d would lower it to about 10⁻⁵. At 300 K, k_BT = 25.9 meV, several times the binding energy, and the formula gives 99 percent. Excited donor states would lower this somewhat, but most donors would still be ionized. Good conduction at room temperature therefore does not show that a sample lies above the Mott density. The distinction appears on cooling. The dilute sample loses its carriers, as the formula shows. Well above n_c the formula no longer applies, because it assumes isolated donors with a fixed binding energy; there the donors no longer bind the electrons, and the carriers remain.

**Beside real devices**

Doped GaAs transistor channels are roughly in the range 10¹⁷ to 10¹⁸ cm⁻³, above every estimate of n_c made here with the radius a*, so their carriers are not expected to freeze out on the donors. Lightly doped layers can lie on the other side. Real material also contains acceptors, which the model leaves out. If they capture 30 percent of the donor electrons, and if the criterion is applied to the electrons that remain, the required donor density rises to 1.66×10¹⁶/0.7 ≈ 2.4×10¹⁶ cm⁻³. This correction counts electrons but not the added disorder of the charged acceptors. The main values are listed in the numerical output.

Calculated quantities

```
Band mass (electron masses): 0.067
Relative permittivity: 12.9
Mott constant: 0.26
Bohr radius: 0.0529177 nm
Donor radius: 192.54 bohr
Donor radius: 10.189 nm
Donor binding energy: 5.478 meV
Critical density: 1.662e+16 cm^-3
Numerical binding energy: 5.4779 meV
Numerical peak radius: 10.20 nm, mesh 0.050 nm
Numerical mean radius: 15.283 nm
Energy shift on halving mesh: -9.89e-05 meV
Mean-radius shift on halving mesh: -1.84e-04 nm
Density from numerical radius: 1.662e+16 cm^-3
Cubic donor spacing: 3.846 a = 39.19 nm
Random nearest distance: 2.131 a = 21.71 nm
Density rise for 1 percent more mass: 3.03 percent
Rough low-temperature permittivity: 12.5
Density with that permittivity: 1.826e+16 cm^-3
Thomas-Fermi k*a at critical density: 1.012
Yukawa binding threshold k*a: 1.1906
Constant if k*a = 1: 0.2539
Density if k*a = 1: 1.547e+16 cm^-3
Constant from Yukawa threshold: 0.3599
Density from Yukawa: 4.407e+16 cm^-3
Rough lattice constant: 0.565 nm
Primitive cells within donor radius: 9.83e+04
Rough band gap: 1.5 eV
Nonparabolicity alpha: 0.580 1/eV
Nonparabolic increase of binding: 0.087 meV
Same relative to binding: 1.59 percent
Donor density for ionization example: 1.0e+15 cm^-3
Thermal energy at 4.2 K: 0.362 meV
Band effective density at 4.2 K: 7.209e+14 cm^-3
Ionized fraction at 4.2 K: 3.103e-04
Thermal energy at 300.0 K: 25.852 meV
Band effective density at 300.0 K: 4.352e+17 cm^-3
Ionized fraction at 300.0 K: 9.944e-01
```
